The (-111) and (111) X-ray Peaks of Monoclinic Hafnia

**Problem**

Monoclinic hafnia, HfO₂, has cell lengths a = 5.12, b = 5.17 and c = 5.29 angstrom. The angle between the a and c edges is β = 99.2 degrees, and the other two cell angles are right angles. A powder is examined with the copper K-alpha-1 line, of wavelength λ = 1.54059 angstrom (photon energy 8047.8 eV).

(a) Derive the spacing d of the planes (hkl) in a monoclinic cell.

(b) Calculate the scattering angles 2θ of the (-111) and (111) peaks, and find how far the rounding of the cell data limits them.

(c) Explain which peak lies at the larger angle, and what happens as β approaches 90 degrees.

(d) Show that both reflections are present and that no other monoclinic reflection lies between 27 and 33 degrees. Use the rough hafnium coordinates x = 0.276, y = 0.040, z = 0.208, in fractions of the cell edges.

(e) The material is now a 10 nm film, as in a memory capacitor. Can the pair be told apart from the (111) peak of the polar orthorhombic phase, whose cell lengths are roughly 5.24, 5.01 and 5.05 angstrom? Estimate the shifts caused by the second copper line, strain, warming and refraction.

**Solution**

**(a) The plane spacing**

Let **a**, **b**, **c** be the cell edges as vectors. Define reciprocal vectors **a***, **b***, **c***, without a factor 2π, by

**a***·**a** = **b***·**b** = **c***·**c** = 1,

with all mixed products, such as **a***·**b**, equal to zero. Form the vector

**g** = h**a*** + k**b*** + l**c***.

The first plane of the family (hkl) cuts the axes at **a**/h, **b**/k and **c**/l. A negative index means a cut on the negative side of the axis, so (-111) passes through −**a**, **b** and **c**. Each of these three points satisfies **g**·**r** = 1, which is therefore the equation of the plane. Its normal is along **g**, and its distance from the origin is 1/|**g**|. The parallel plane through the origin is **g**·**r** = 0. Hence

d = 1/|**g**|, or 1/d² = **g**·**g**.

If an index is zero, the plane is parallel to that axis and the same equation holds.

To find the reciprocal vectors, put **a** along x and **b** along y:

**a** = (a, 0, 0)
**b** = (0, b, 0)
**c** = (c cosβ, 0, c sinβ).

The conditions **a***·**a** = 1 and **a***·**b** = 0 give **a*** = (1/a, 0, p). The remaining condition **a***·**c** = 0 reads

(c cosβ)/a + p c sinβ = 0, so p = −cosβ/(a sinβ).

The other two vectors follow in the same way:

**b*** = (0, 1/b, 0)
**c*** = (0, 0, 1/(c sinβ)).

Their products are

**a***·**a*** = (1/a²)(1 + cos²β/sin²β) = 1/(a² sin²β)
**b***·**b*** = 1/b²
**c***·**c*** = 1/(c² sin²β)
**a***·**c*** = −cosβ/(ac sin²β).

Since **b*** is perpendicular to the other two, one cross term survives when **g** is squared:

1/d² = h²/(a² sin²β) + k²/b² + l²/(c² sin²β) − 2hl cosβ/(ac sin²β).

This holds in any unit of length, atomic units included.

**(b) The peak angles**

Let the incoming and outgoing waves have wavevectors **k**₁ and **k**₂, both of length 1/λ because the scattering is elastic. Waves scattered from two lattice points separated by **r** differ in phase by 2π**q**·**r**, where **q** = **k**₂ − **k**₁. They reinforce one another across the crystal when **q**·**a**, **q**·**b** and **q**·**c** are integers h, k, l, which means **q** = **g**. If the beam is turned through 2θ,

|**q**|² = (2/λ²)(1 − cos2θ) = 4 sin²θ/λ².

Setting |**q**| = 1/d gives the Bragg condition

2d sinθ = λ.

A powder contains grains in many orientations, so some of them have **g** in the required direction.

For the given cell, cosβ = −0.15988 and sinβ = 0.98714. The terms, in angstrom⁻², are

1/(a² sin²β) = 0.039148
1/b² = 0.037413
1/(c² sin²β) = 0.036672
−2cosβ/(ac sin²β) = 0.012116.

The last is the cross term for hl = +1. For (-111) the product hl is −1, and this term is subtracted:

1/d² = 0.039148 + 0.037413 + 0.036672 − 0.012116 = 0.101117 angstrom⁻²
d = 3.1448 angstrom
sinθ = 1.54059/(2 × 3.1448) = 0.24495
θ = 14.179 degrees, 2θ = 28.36 degrees.

For (111) it is added. Unrounded terms give

1/d² = 0.125348 angstrom⁻²
d = 2.8245 angstrom
sinθ = 1.54059/(2 × 2.8245) = 0.27272
θ = 15.826 degrees, 2θ = 31.65 degrees.

The lengths are given to 0.01 angstrom and the angle to 0.1 degree, so each may be off by half of its last digit. Trying all sixteen combinations of these extreme errors moves the (-111) peak by at most 0.035 degrees and the (111) peak by at most 0.043 degrees. The second decimal is therefore uncertain by about four units. Peak labels of 28.4 and 31.6 degrees are compatible with the cell: the second calculated value, 31.65, could be as low as 31.61.

**(c) The order of the peaks and the limit of a right angle**

Subtracting the two values of 1/d² removes everything except the cross term:

1/d²(111) − 1/d²(-111) = −4cosβ/(ac sin²β).

For obtuse β the cosine is negative and the difference is positive. The (111) planes are then closer together and diffract at the larger angle. Geometrically, when **a** and **c** make an obtuse angle, **a*** and **c*** make an acute one, so the sum **a*** + **c*** is longer than the difference **c*** − **a***.

The labels depend on the choice of axes. Reversing **a** replaces β by 180 degrees − β and h by −h. With the acute angle of 80.8 degrees, the two labels change places, while the pair of measured angles stays the same.

At β = 90 degrees, with the lengths held fixed, the cross term vanishes and the peaks merge at 29.78 degrees. Near this limit write β = 90 degrees + ε, with ε in radians. To first order cosβ = −ε and sin²β = 1. Because sin²θ = λ²/(4d²), the two peaks differ by

Δ(sin²θ) = λ²ε/(ac).

A small change of θ alters sin²θ by 2 sinθ cosθ Δθ = sin2θ Δθ. The separation on the 2θ scale is twice Δθ:

Δ(2θ) = 2λ²ε/(ac sin2θ).

For this cell ε = 9.2 degrees = 0.1606 radian. Using the merged angle in the sine,

Δ(2θ) = 2 × 1.54059² × 0.1606/(5.12 × 5.29 × 0.4967) = 0.0567 radian = 3.25 degrees.

The full calculation gives 3.295 degrees, so the first-order result is about 1.5 percent below it. The separation is thus a nearly linear measure of the shear of the cell in this range.

**(d) Presence of the two reflections**

The Bragg condition makes different cells scatter in phase, but atoms within one cell could still cancel one another. The symmetry of the monoclinic phase places its four hafnium atoms at

(x, y, z), (−x, −y, −z), (−x, y + ½, ½ − z), (x, ½ − y, z + ½).

Each contributes a phase factor exp[2πi(hX + kY + lZ)], where X, Y, Z are its coordinates. The first two atoms add to 2cos[2π(hx + lz + ky)]. For k = l = 1, the halves in the last two positions add up to one full period, so those atoms give 2cos[2π(hx + lz − ky)]. The sum of the two cosines is

S = 4 cos[2π(hx + z)] cos(2πy).

For h = −1, hx + z = −0.068 and |S| = 3.53. For h = 1, hx + z = 0.484 and |S| = 3.85. Both are close to the largest possible value, 4.

Oxygen can be bounded roughly by taking scattering strength proportional to electron number. Eight oxygen atoms with 8 electrons each, measured against hafnium's 72, contribute at most 8 × 8/72 = 0.89. In this estimate they cannot cancel either hafnium sum. Full peak intensities would need angle-dependent atomic amplitudes, the oxygen positions and the distribution of grain orientations.

For the other reflections, note that h = **g**·**a**, so |h| ≤ |**g**|a, and similarly for k and l. Up to 2θ = 33 degrees,

|**g**| ≤ 2 sin(16.5 degrees)/λ = 0.369 angstrom⁻¹.

Multiplied by the longest edge, 5.29 angstrom, this gives 1.95. All three indices must therefore be −1, 0 or 1. The lower limit, 27 degrees, requires 1/d² to be at least 0.0918 angstrom⁻². Among triples containing a zero, the largest value belongs to (101):

0.039148 + 0.036672 + 0.012116 = 0.087936 angstrom⁻².

This is too small. What remains is the eight triples (±1, ±1, ±1). The sign of k does not affect d, and neither does reversing all the signs, so they form just two groups: the (-111) and (111) peaks.

**(e) A 10 nm film**

*Width.* Suppose a grain contains N planes and has size L = Nd along their normal. At the Bragg angle neighbouring planes are in phase. A small departure δθ changes their relative phase by

φ = 4πd cosθ δθ/λ.

Adding N waves gives an intensity, relative to the peak, of

[sin(Nφ/2)/(N sin(φ/2))]² ≈ (sin u/u)², u = Nφ/2 = 2πL cosθ δθ/λ,

for large N. The intensity falls to one half at u = 1.392. The full width on the 2θ scale is 4δθ: one factor of two covers both sides of the peak, and the other converts θ to 2θ. Hence

w = (2u/π) λ/(L cosθ) = 0.886 λ/(L cosθ).

If L equals the film thickness, 10 nm or 100 angstrom, then for (111)

w = 0.886 × 1.54059/(100 × 0.962) = 0.0142 radian = 0.81 degrees.

The (-111) width is also 0.81 degrees. These values are for planes parallel to the surface; at the grazing incidence treated below the diffracting planes are tilted to the surface, and the width is slightly smaller, 0.78 degrees, because the distance through the film along their normal exceeds the thickness. The wave reflected from the layer under the film, discussed below, brings it to 0.79 to 0.81 degrees on titanium nitride or silicon, and to 0.84 to 0.87 degrees on tungsten or platinum. Smaller grains, or strain that varies from place to place, would broaden the peaks further.

*The orthorhombic peak.* With β = 90 degrees, the formula of part (a) gives

1/d² = 1/5.24² + 1/5.01² + 1/5.05² = 0.1155 angstrom⁻²,

and hence 2θ = 30.35 degrees. This lies between the monoclinic peaks, 1.99 degrees above (-111) and 1.30 degrees below (111). The orthorhombic lengths are only rough: errors of 0.03 angstrom in each would move this peak, and both gaps, by up to about 0.18 degrees. Both gaps exceed the width of 0.81 degrees, so peaks of comparable height can be distinguished in this model. The width would equal the smaller gap at a thickness of 6.2 nm, where the dip between two equal peaks of this shape has almost vanished. A weak peak beside a strong one can be hidden in a thicker film. In particular, (sin u/u)² has a side maximum of 4.7 percent of the peak height, and for a uniform 10 nm film it falls 1.31 degrees from the (111) peak (at grazing incidence, 1.27 to 1.29 degrees on titanium nitride or silicon; about 1.35 degrees, and only 2 to 3 percent high, on tungsten or platinum), almost at the orthorhombic position. A small maximum at that angle is therefore not by itself evidence of the orthorhombic phase. A true peak of a few percent is broader than the fringe and also raises the minimum beside it, near 30.7 degrees, where the fringes of the (-111) peak already give 1 to 2 percent, so it can be separated by fitting the whole profile, provided the shape of the monoclinic peaks is known well. Also, one peak near 30.35 degrees fixes one spacing, which by itself does not prove that the crystal is polar: non-polar tetragonal hafnia (rough edges 5.07, 5.07 and 5.20 angstrom) and cubic hafnia (rough edge 5.08 angstrom) give 30.26 and 30.45 degrees, too close to be resolved at this width.

*Wavelength, strain and warming.* Differentiating sinθ = λ/(2d) gives, for small changes,

Δ(2θ) = 2 tanθ (Δλ/λ − Δd/d),

with the angle in radians. The results for (-111) and (111), in that order, are:

- The K-alpha-2 line, whose wavelength is longer by roughly 0.0038 angstrom, lies about 0.07 and 0.08 degrees higher. This is far less than the film's peak width.
- A spacing increased by 0.5 percent through strain moves the peaks by −0.144 and −0.162 degrees.
- Warming by 60 K, with a rough expansion coefficient of 6 × 10⁻⁶ per K, moves them by −0.010 and −0.012 degrees, if the expansion is the same in all directions and β stays fixed. A monoclinic crystal need not expand this way, so only the order, 0.01 to 0.02 degrees, should be kept.

*Refraction.* Thin films are often measured with the beam nearly parallel to the surface. Treat the electrons as free, with number density ρ, in a field E of angular frequency ω. In atomic units an electron's displacement is E/ω², and its charge is −1. The polarization is then −ρE/ω², and the refractive index n obeys

n² = 1 − 4πρ/ω².

Thus n ≈ 1 − δ, with δ = 2πρ/ω². The cell holds 352 electrons in 138.23 cubic angstrom, which gives δ = 2.71 × 10⁻⁵. This is rough, because hafnium's deepest electrons are bound by more than the photon energy and do not respond as free ones. Leaving out the ten K- and L-shell electrons of each hafnium atom gives δ = 2.40 × 10⁻⁵ and lowers the shift found below from 0.23 to 0.20 degrees, so only its first digit is secure.

A beam arriving at a small angle α to the surface continues inside at α′, where cosα = n cosα′. Expanding the cosines to second order gives

α′² = α² − 2δ.

The beam leaves at a much steeper angle, where its bending is slight. The measured angle is therefore too large by about α − α′. For α = 0.5 degrees = 0.008727 radian,

α − √(α² − 2δ) = 0.008727 − 0.004686 = 0.00404 radian = 0.232 degrees.

Following the beam through both surface crossings gives 0.235 degrees for each peak. The separation of the pair is thus almost unaffected. This single-ray value ignores the wave reflected from the layer under the film, which in a 10 nm film interferes with the entering wave; with the same δ and no absorption it raises the shift to about 0.26 degrees on thick titanium nitride and 0.28 degrees on silicon, again equally for both peaks. Absorption, a change of 1 nm in film thickness, or an electrode only 10 nm thick alters these values by about 0.01 degrees; titanium nitride layers of 8, 12 or 20 nm on silicon alter them by 0.02 to 0.03 degrees. A dense electrode such as tungsten or platinum, whose critical angle of roughly 0.55 to 0.58 degrees exceeds the incidence, reflects the beam strongly and raises the shift to about 0.5 degrees with free-electron values of δ and no absorption, or about 0.4 degrees when absorption and the binding of the deep electrons are included. The estimate fails as α approaches the critical angle √(2δ) = 0.422 degrees, where absorption, neglected here, also matters.

*Comparison with real films.* The cell data are typical of bulk monoclinic hafnia, and 10 nm is a typical thickness for ferroelectric hafnia capacitors. Such a film may be doped or alloyed with zirconia, and its electrodes can strain it, so the assumption of an unstrained bulk cell may fail. For an equal alloy with zirconia, taking a cell midway between the two oxides, both monoclinic peaks lie about 0.1 degree lower, and the refraction shift on titanium nitride or silicon falls to about 0.2 degrees. The strain assumed above moves a peak by about 0.15 degrees; grazing refraction can add 0.2 to 0.3 degrees at the chosen incidence on titanium nitride or silicon, and 0.4 to 0.5 degrees on tungsten or platinum. Both exceed the rounding error of about 0.04 degrees, but their signs matter. The expansion assumed above lowers the angles and largely cancels refraction, leaving about 0.1 degree on titanium nitride or silicon. A compression of the same size adds to refraction and gives, on the same layers, about 0.4 degrees, roughly a third of the 1.30 degree gap between the orthorhombic peak and its nearer monoclinic neighbour. Refraction moves all three peaks almost equally and changes that gap by less than 0.02 degrees, even when the higher density of the orthorhombic phase is counted. A monoclinic spacing expanded by 0.5 percent together with an orthorhombic spacing compressed by 0.5 percent would narrow the gap to about 1.0 degree; the reverse strains would widen it to about 1.6 degrees. The calculated positions, 28.36 and 31.65 degrees, can therefore identify the monoclinic pair in a film, but a difference of a few tenths of a degree from them, common to both peaks, should not be read as a change of the cell until refraction has been corrected.

Calculated quantities

```
cell lengths a, b, c: 5.12, 5.17, 5.29 angstrom
cell angle beta: 99.2 degrees
cos(beta), sin(beta): -0.15988, 0.98714
copper K-alpha-1 wavelength: 1.54059 angstrom
photon energy: 8047.8 eV
1/(a sin beta)^2: 0.039148 angstrom^-2
1/b^2: 0.037413 angstrom^-2
1/(c sin beta)^2: 0.036672 angstrom^-2
cross term for h l = +1: 0.012116 angstrom^-2
(-111) 1/d^2: 0.101117 angstrom^-2
(-111) spacing d: 3.1448 angstrom
(-111) sin(theta): 0.24495
(-111) theta: 14.179 degrees
(-111) peak two_theta: 28.357 degrees
(-111) hafnium sum, largest possible 4: 3.53
(-111) rounding of cell data: +-0.035 degrees
(-111) K-alpha-2 shift: +0.072 degrees
(-111) width of 10 nm film: 0.81 degrees
(-111) shift, spacing +0.5 %: -0.144 degrees
(-111) shift, 60 K warmer: -0.010 degrees
(-111) grazing refraction shift: +0.235 degrees
(111) 1/d^2: 0.125348 angstrom^-2
(111) spacing d: 2.8245 angstrom
(111) sin(theta): 0.27272
(111) theta: 15.826 degrees
(111) peak two_theta: 31.652 degrees
(111) hafnium sum, largest possible 4: 3.85
(111) rounding of cell data: +-0.043 degrees
(111) K-alpha-2 shift: +0.080 degrees
(111) width of 10 nm film: 0.81 degrees
(111) shift, spacing +0.5 %: -0.162 degrees
(111) shift, 60 K warmer: -0.012 degrees
(111) grazing refraction shift: +0.235 degrees
peak separation: 3.295 degrees
merged peak at beta = 90: 29.782 degrees
oxygen bound in hafnium units: 0.89
rough hafnium coordinates x, y, z: 0.276 0.04 0.208
rough orthorhombic lengths: 5.24 5.01 5.05 angstrom
orthorhombic (111) peak: 30.35 degrees
gap from orthorhombic to monoclinic (111): 1.30 degrees
thickness where width equals this gap: 6.2 nm
size-width shape factor K: 0.886
rough K-alpha-2 wavelength: 1.5444 angstrom
rough expansion coefficient: 6.0e-06 per K
cell volume: 138.23 angstrom^3; electrons: 352
refractive decrement delta: 2.71e-05
grazing incidence angle: 0.5 degrees
critical angle: 0.422 degrees
short-form refraction shift: 0.232 degrees
```
